# Force constants from the fewest finite displacements allowed by site symmetry: verification in Python

```python
# RESULT UNDER TEST
# Force constants Phi[j,a,i,b] = -dF[j,a]/du[i,b] follow from a minimal set of
# displacements of each inequivalent atom i. Each run is rotated by the site group
# and the linear system is solved by pseudo-inverse. If the rotated displacements
# span space and contain -u as often as u for every u, the error is quadratic in
# the amplitude.
# A minus run is redundant when a site operation R gives R d = -d.
# Symbols: R = orthogonal matrix, d = unit direction, u = displacement (bohr),
# F = force (Ry/bohr), Phi = force constants (Ry/bohr^2).
# Model: rutile-type MX2 crystal with anharmonic bonds and bond-bond coupling at M.
import itertools
import numpy as np
from scipy import constants

rng = np.random.default_rng(7)
ONE = np.eye(3)


# ---------- point groups and the choice of displacements ----------
def turn(n):
    c, s = np.cos(2 * np.pi / n), np.sin(2 * np.pi / n)
    return np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])


def contains(matrices, m):
    return np.abs(np.array(matrices) - m).max(axis=(1, 2)).min() < 1e-8


def generate(generators):
    group = [ONE]
    for member in group:              # the list grows while it is scanned
        for g in generators:
            new = g @ member
            if not contains(group, new):
                group.append(new)
    return group


C2X = np.diag([1.0, -1.0, -1.0])
C3D = np.array([[0, 0, 1.0], [1, 0, 0], [0, 1, 0]])
PROPER = {"C1": [ONE], "C2": [turn(2)], "C3": [turn(3)], "C4": [turn(4)],
          "C6": [turn(6)], "D2": [turn(2), C2X], "D3": [turn(3), C2X],
          "D4": [turn(4), C2X], "D6": [turn(6), C2X],
          "T": [turn(2), C2X, C3D], "O": [turn(4), C3D]}
CENTRIC = dict(zip(PROPER, ["Ci", "C2h", "S6", "C4h", "C6h", "D2h", "D3d",
                            "D4h", "D6h", "Th", "Oh"]))
GENERATORS = dict(PROPER)
GENERATORS.update({CENTRIC[p]: g + [-ONE] for p, g in PROPER.items()})
GENERATORS.update({"Cs": [-turn(2)], "S4": [-turn(4)], "C3h": [-turn(6)],
                   "C2v": [turn(2), -C2X], "C3v": [turn(3), -C2X],
                   "C4v": [turn(4), -C2X], "C6v": [turn(6), -C2X],
                   "D2d": [-turn(4), C2X], "D3h": [-turn(6), C2X],
                   "Td": [-turn(4), C3D]})

DIRECTIONS = [np.array(v, float) / np.linalg.norm(v)
              for v in itertools.product([1, 0, -1], repeat=3)
              if any(v) and next(c for c in v if c) > 0]


def second_moment(group, d):
    orbit = np.array(group) @ d
    return orbit.T @ orbit / len(group)


def orbit_has_minus(group, d):
    return np.abs(np.array(group) @ d + d).max(axis=1).min() < 1e-8


def geometric_reversal(R, d):
    """Axis criterion for R d = -d, using the axis extracted from R."""
    sign = round(np.linalg.det(R))
    Q = sign * R
    trace = np.trace(Q)
    if abs(trace - 3) < 1e-8:
        return sign < 0
    axis_projector = (Q + Q.T - (trace - 1) * ONE) / (3 - trace)
    along = d @ axis_projector @ d
    if sign > 0:
        return abs(trace + 1) < 1e-8 and along < 1e-8
    return along > 1 - 1e-8


def choose_displacements(group):
    """Fewest runs among integer directions; ties go to the best conditioned set."""
    items = []
    for d in DIRECTIONS:
        runs = 1 if orbit_has_minus(group, d) else 2
        items.append((d, runs, runs * second_moment(group, d)))
    best = None
    for size in (1, 2, 3):
        for combo in itertools.combinations(items, size):
            low = np.linalg.eigvalsh(sum(c[2] for c in combo))[0]
            if low > 1e-8:
                key = (sum(c[1] for c in combo), -round(low, 9))
                if best is None or key < best[0]:
                    best = (key, [(c[0], c[1]) for c in combo])
    return best[0][0], best[1]


def spans(group, vectors):
    total = sum(second_moment(group, v / np.linalg.norm(v)) for v in vectors)
    return np.linalg.eigvalsh(total)[0] > 1e-8


def minimal_runs_by_subspaces(group):
    """Search over generic vectors of the subspaces ker(R+1) and of full space."""
    spaces = []
    for R in group:
        _, s, vt = np.linalg.svd(R + ONE)
        if (s < 1e-8).any():
            spaces.append(vt[s < 1e-8].T)
    for cost in range(1, 7):
        for n_open in range(cost // 2 + 1):
            n_closed = cost - 2 * n_open
            if n_open + n_closed > 3:
                continue
            for combo in itertools.combinations_with_replacement(spaces, n_closed):
                vectors = [b @ rng.normal(size=b.shape[1]) for b in combo]
                vectors += [rng.normal(size=3) for _ in range(n_open)]
                if spans(group, vectors):
                    return cost
    raise RuntimeError("no spanning set")


table, signatures = {}, set()
for name, gens in GENERATORS.items():
    group = generate(gens)
    signatures.add(tuple(sorted((round(np.linalg.det(R)), round(np.trace(R)))
                                for R in group)))
    rotations = []
    for R in group:
        Q = np.linalg.det(R) * R
        if not rotations or not contains(rotations, Q):
            rotations.append(Q)
    k_rule = {1: 3, 2: 2}.get(len(rotations), 1)
    k_found = next(k for k in (1, 2, 3)
                   if spans(group, [rng.normal(size=3) for _ in range(k)]))
    assert k_rule == k_found, name
    runs = minimal_runs_by_subspaces(group)
    assert runs == choose_displacements(group)[0], name
    for d in DIRECTIONS:
        assert orbit_has_minus(group, d) == any(geometric_reversal(R, d)
                                                for R in group), name
    table.setdefault((runs, k_found), []).append(name)
assert len(signatures) == 32
print("Point groups by minimal directions k and minimal runs N:")
for (runs, k), names in sorted(table.items()):
    print(f" k={k} N={runs} ({len(names)}): " + " ".join(names))

# ---------- rutile-type crystal and its symmetry ----------
A_LAT, C_LAT, X_INT = 8.7, 5.6, 0.305
BASIS = np.array([[0, 0, 0], [.5, .5, .5], [X_INT, X_INT, 0], [-X_INT, -X_INT, 0],
                  [.5 + X_INT, .5 - X_INT, .5], [.5 - X_INT, .5 + X_INT, .5]])
CELL = np.array([A_LAT, A_LAT, C_LAT])
SIGNED_PERMUTATIONS = [np.diag(s).astype(float) @ ONE[list(p)]
                       for p in itertools.permutations(range(3))
                       for s in itertools.product([1, -1], repeat=3)]


def supercell(repeats):
    shifts = np.array(list(itertools.product(*[range(n) for n in repeats])))
    positions = ((shifts[:, None] + BASIS[None]) * CELL).reshape(-1, 3)
    return positions, np.tile([0, 0, 1, 1, 1, 1], len(shifts)), CELL * repeats


def atom_map(crystal, R, i, k):
    """Permutation made by r -> R(r - r_i) + r_k, or None if not a symmetry."""
    positions, species, box = crystal
    if species[i] != species[k] or not np.allclose(np.abs(R) @ box, box):
        return None
    moved = (positions - positions[i]) @ R.T + positions[k]
    gap = moved[:, None] - positions[None]
    gap -= box * np.round(gap / box)
    distance = np.abs(gap).max(axis=2)
    perm = distance.argmin(axis=1)
    if distance.min(axis=1).max() > 1e-6 or (species[perm] != species).any():
        return None
    return perm


def analyse(crystal):
    """Site operations of inequivalent atoms and one map onto every atom."""
    site_ops, transport = {}, []
    for k in range(len(crystal[0])):
        found = None
        for i in site_ops:
            for R in SIGNED_PERMUTATIONS:
                perm = atom_map(crystal, R, i, k)
                if perm is not None:
                    found = (i, R, perm)
                    break
            if found:
                break
        if not found:
            maps = [(R, atom_map(crystal, R, k, k)) for R in SIGNED_PERMUTATIONS]
            site_ops[k] = [(R, p) for R, p in maps if p is not None]
            found = (k, ONE, np.arange(len(crystal[0])))
        transport.append(found)
    return site_ops, transport


crystal = supercell((2, 2, 3))
positions, species, box = crystal
n_atoms = len(positions)
site_ops, transport = analyse(crystal)
choice = {i: choose_displacements([R for R, _ in ops]) for i, ops in site_ops.items()}
atom_m, atom_x = list(site_ops)
assert species[atom_m] == 0 and species[atom_x] == 1
total_runs = sum(c[0] for c in choice.values())
print(f"Lattice a, c = {A_LAT}, {C_LAT} bohr; internal x = {X_INT}")
print(f"Supercell 2x2x3: {n_atoms} atoms, {len(site_ops)} inequivalent")
for label, i in (("M", atom_m), ("X", atom_x)):
    for d, runs in choice[i][1]:
        print(f" {label}: site order {len(site_ops[i])}, d = {np.round(d, 4)},"
              f" runs {runs}")
print(f"Total runs {total_runs}; plain central differences {6 * len(BASIS)}")
low_ops, _ = analyse(supercell((3, 2, 3)))
low_runs = [choose_displacements([R for R, _ in ops])[0] for ops in low_ops.values()]
print(f"Supercell 3x2x3: site orders {[len(o) for o in low_ops.values()]},"
      f" runs {low_runs}, total {sum(low_runs)}")
assert sum(low_runs) > total_runs

# ---------- anharmonic force model and analytic Hessian ----------
K_MX, K_XX, K_MM, COUPLING, SOFTENING = 0.20, 0.04, 0.03, 0.01, 1.0
first, second, stiffness = [], [], []
for i, j in itertools.combinations(range(n_atoms), 2):
    gap = positions[j] - positions[i]
    length = np.linalg.norm(gap - box * np.round(gap / box))
    kind = species[i] + species[j]
    if length < {0: 5.7, 1: 4.0, 2: 5.4}[kind]:
        i, j = (i, j) if species[i] <= species[j] else (j, i)
        first.append(i)
        second.append(j)
        stiffness.append({0: K_MM, 1: K_MX, 2: K_XX}[kind])
first, second, stiffness = map(np.array, (first, second, stiffness))
is_mx = (species[first] != species[second]).astype(float)
bond = positions[second] - positions[first]
bond -= box * np.round(bond / box)
rest = np.linalg.norm(bond, axis=1)
cubic = -3 * SOFTENING * stiffness
assert np.all(np.bincount(first, is_mx, n_atoms)[species == 0] == 6)


def energy_and_forces(u, tension=0.0):
    vec = bond + u[second] - u[first]
    r = np.linalg.norm(vec, axis=1)
    x = r - rest
    stretch = np.bincount(first, is_mx * x, n_atoms)
    energy = np.sum(tension * is_mx * x + stiffness * x**2 / 2 + cubic * x**3 / 6)
    energy += COUPLING / 2 * np.sum(stretch**2)
    pull = is_mx * (tension + COUPLING * stretch[first])
    pull = pull + stiffness * x + cubic * x**2 / 2
    f = (pull / r)[:, None] * vec
    forces = np.zeros((n_atoms, 3))
    np.add.at(forces, first, f)
    np.add.at(forces, second, -f)
    return energy, forces


def analytic_hessian(tension=0.0):
    n = bond / rest[:, None]
    count = len(rest)
    jac = np.zeros((count, n_atoms, 3))
    jac[np.arange(count), second] = n
    jac[np.arange(count), first] = -n
    jac = jac.reshape(count, -1)
    same_m = (first[:, None] == first[None]) * np.outer(is_mx, is_mx)
    H = jac.T @ (np.diag(stiffness) + COUPLING * same_m) @ jac
    H = H.reshape(n_atoms, 3, n_atoms, 3)
    for b in range(count):
        side = tension * is_mx[b] / rest[b] * (ONE - np.outer(n[b], n[b]))
        i, j = first[b], second[b]
        H[i, :, i] += side
        H[j, :, j] += side
        H[i, :, j] -= side
        H[j, :, i] -= side
    return H


u_test, v_test = 0.05 * rng.normal(size=(2, n_atoms, 3))
step = 1e-4
slope = (energy_and_forces(u_test + step * v_test, 0.01)[0]
         - energy_and_forces(u_test - step * v_test, 0.01)[0]) / (2 * step)
assert abs(slope + np.sum(energy_and_forces(u_test, 0.01)[1] * v_test)) < 1e-7


# ---------- reconstruction ----------
def single_run(i, u, tension=0.0):
    displacement = np.zeros((n_atoms, 3))
    displacement[i] = u
    return energy_and_forces(displacement, tension)[1]


def fit_columns(i, run_list, tension=0.0):
    """Blocks Phi[j,:,i,:] for all j, and the rank of the displacement set."""
    U, F = [], []
    for u in run_list:
        f = single_run(i, u, tension)
        for R, perm in site_ops[i]:
            rotated = np.empty_like(f)
            rotated[perm] = f @ R.T
            U.append(R @ u)
            F.append(rotated)
    U, F = np.array(U), np.array(F).reshape(len(U), -1)
    solution = -np.linalg.pinv(U, rcond=1e-10) @ F
    rank = np.linalg.matrix_rank(U, tol=1e-10)
    return solution.reshape(3, n_atoms, 3).transpose(1, 2, 0), rank


def run_vectors(i, amplitude, with_minus=True):
    vectors = []
    for d, runs in choice[i][1]:
        vectors.append(amplitude * d)
        if runs == 2 and with_minus:
            vectors.append(-amplitude * d)
    return vectors


def reconstruct(amplitude, with_minus=True, tension=0.0):
    columns = {i: fit_columns(i, run_vectors(i, amplitude, with_minus), tension)[0]
               for i in site_ops}
    phi = np.zeros((n_atoms, 3, n_atoms, 3))
    for k, (i, R, perm) in enumerate(transport):
        phi[perm, :, k, :] = R @ columns[i] @ R.T
    return phi


def worst(a):
    return np.abs(a).max()


BIG, SMALL = 0.02, 0.01
H = analytic_hessian()
phi_big, phi_small = reconstruct(BIG), reconstruct(SMALL)
err_big, err_small = worst(phi_big - H), worst(phi_small - H)
one_big = worst(reconstruct(BIG, False) - H)
one_small = worst(reconstruct(SMALL, False) - H)
assert abs(err_big / err_small - 4) < 0.05
assert abs(one_big / one_small - 2) < 0.1
assert one_small > 10 * err_small

# forces for the reversed displacement of M, computed and obtained by rotation
u_m = run_vectors(atom_m, SMALL)[0]
f_plus, f_minus = single_run(atom_m, u_m), single_run(atom_m, -u_m)
reversals = [(R, p) for R, p in site_ops[atom_m] if np.allclose(R @ u_m, -u_m)]
assert reversals
for R, perm in reversals:
    assert worst(f_minus[perm] - f_plus @ R.T) < 1e-13
one_m = fit_columns(atom_m, [u_m])[0]
two_m = fit_columns(atom_m, [u_m, -u_m])[0]
assert worst(one_m - two_m) < 1e-11

# fitted columns are invariant under every site operation
for i in site_ops:
    block = phi_small[:, :, i, :]
    for R, perm in site_ops[i]:
        assert worst(block[perm] - R @ block @ R.T) < 1e-11

# on-site blocks can be read directly from the forces on the displaced atom
print(f"Bond stiffness MX, XX, MM = {K_MX}, {K_XX}, {K_MM} Ry/bohr^2")
print(f"Bond coupling {COUPLING} Ry/bohr^2; softening {SOFTENING} 1/bohr")
print(f"Amplitude {SMALL} bohr; displacement component {u_m[0]:.8f} bohr")
for label, i in (("M", atom_m), ("X", atom_x)):
    vectors = run_vectors(i, SMALL)
    own = [single_run(i, u)[i] for u in vectors]
    for sign, f in zip("+-", own):
        print(f" Force on {label}, run {sign}: " + " ".join(f"{c:.8f}" for c in f)
              + " Ry/bohr")
    odd = own[0] if len(own) == 1 else (own[0] - own[1]) / 2
    read = -odd / vectors[0][0]
    fitted = phi_small[i, :, i, :]
    assert np.allclose(read, [fitted[0, 0], fitted[1, 0], fitted[2, 2]], atol=1e-11)
    exact = H[i, :, i, :]
    print(f" {label} xx,xy,zz fitted: {fitted[0, 0]:.6f} {fitted[0, 1]:.6f}"
          f" {fitted[2, 2]:.6f} Ry/bohr^2")
    print(f" {label} xx,xy,zz analytic: {exact[0, 0]:.6f} {exact[0, 1]:.6f}"
          f" {exact[2, 2]:.6f} Ry/bohr^2")
to_si = (constants.value("Rydberg constant times hc in J")
         / constants.value("Bohr radius")**2)
print(f"1 Ry/bohr^2 = {to_si:.3f} N/m; M xx fitted ="
      f" {phi_small[atom_m, 0, atom_m, 0] * to_si:.2f} N/m")

print("Largest error of Phi (Ry/bohr^2) at 0.02 and 0.01 bohr:".replace(
    "0.02", str(BIG)).replace("0.01", str(SMALL)))
print(f" minimal closed set: {err_big:.3e} {err_small:.3e}"
      f" ratio {err_big / err_small:.3f}")
print(f" X minus run omitted: {one_big:.3e} {one_small:.3e}"
      f" ratio {one_big / one_small:.3f}")

# diagnostics and the nonsymmetric character of single blocks
flat_big = phi_big.reshape(3 * n_atoms, -1)
flat = phi_small.reshape(3 * n_atoms, -1)
asym_big, asym = worst(flat_big - flat_big.T), worst(flat - flat.T)
row_big, row = worst(phi_big.sum(axis=2)), worst(phi_small.sum(axis=2))
column = worst(phi_small.sum(axis=0))
assert column < 1e-11
assert abs(asym_big / asym - 4) < 0.05 and abs(row_big / row - 4) < 0.05
block_asym = worst(H - H.transpose(0, 3, 2, 1))
assert block_asym > 1e-3
print(f"Largest Phi_ij,ab - Phi_ij,ba within a block: {block_asym:.6f} Ry/bohr^2")
print(f"Exchange asymmetry: {asym_big:.3e} {asym:.3e} Ry/bohr^2")
print(f"Sum over displaced atoms: {row_big:.3e} {row:.3e} Ry/bohr^2")
print(f"Sum over force atoms below 1e-11 Ry/bohr^2: {column < 1e-11}")
top_fit = np.linalg.eigvalsh((flat + flat.T) / 2)[-1]
top_exact = np.linalg.eigvalsh(H.reshape(3 * n_atoms, -1))[-1]
assert abs(top_fit - top_exact) < 1e-3 * top_exact
print(f"Top eigenvalue fitted, analytic: {top_fit:.6f} {top_exact:.6f} Ry/bohr^2")

# residual forces at zero displacement
TENSION = 0.01
H_t = analytic_hessian(TENSION)
residual = np.linalg.norm(single_run(atom_x, np.zeros(3), TENSION)[atom_x])
pair_big = worst(reconstruct(BIG, True, TENSION) - H_t)
pair_small = worst(reconstruct(SMALL, True, TENSION) - H_t)
lone_small = worst(reconstruct(SMALL, False, TENSION) - H_t)
assert residual > 1e-4 and abs(pair_big / pair_small - 4) < 0.05
assert lone_small > 100 * pair_small
print(f"MX tension {TENSION} Ry/bohr: residual force on X {residual:.6f} Ry/bohr")
print(f" error with pair {pair_small:.3e}, without {lone_small:.3e} Ry/bohr^2")

# a direction at M whose orbit spans only a plane
bad_direction = np.ones(3) / np.sqrt(3)
bad, bad_rank = fit_columns(atom_m, [SMALL * bad_direction])
good_rank = fit_columns(atom_m, [u_m])[1]
bad_error = worst(bad - H[:, :, atom_m, :])
good_error = worst(one_m - H[:, :, atom_m, :])
assert bad_rank == 2 and good_rank == 3 and bad_error > 100 * good_error
print(f"M along [111]: rank {bad_rank}, error {bad_error:.6f} Ry/bohr^2")
print(f"M along chosen d: rank {good_rank}, error {good_error:.3e} Ry/bohr^2")
print("ALL CHECKS PASSED")
```

It prints:

```
Point groups by minimal directions k and minimal runs N:
 k=1 N=1 (17): D3 D4 D6 T O S6 C4h C6h D2h D3d D4h D6h Th Oh D2d D3h Td
 k=1 N=2 (10): C3 C4 C6 D2 S4 C3h C2v C3v C4v C6v
 k=2 N=2 (1): C2h
 k=2 N=3 (1): C2
 k=3 N=3 (1): Ci
 k=2 N=4 (1): Cs
 k=3 N=6 (1): C1
Lattice a, c = 8.7, 5.6 bohr; internal x = 0.305
Supercell 2x2x3: 72 atoms, 2 inequivalent
 M: site order 8, d = [0.7071 0.     0.7071], runs 1
 X: site order 4, d = [0.7071 0.     0.7071], runs 2
Total runs 3; plain central differences 36
Supercell 3x2x3: site orders [4, 2], runs [2, 4], total 6
Bond stiffness MX, XX, MM = 0.2, 0.04, 0.03 Ry/bohr^2
Bond coupling 0.01 Ry/bohr^2; softening 1.0 1/bohr
Amplitude 0.01 bohr; displacement component 0.00707107 bohr
 Force on M, run +: -0.00261158 -0.00021665 -0.00368609 Ry/bohr
 M xx,xy,zz fitted: 0.369333 0.030639 0.521291 Ry/bohr^2
 M xx,xy,zz analytic: 0.369348 0.030652 0.521305 Ry/bohr^2
 Force on X, run +: -0.00232973 -0.00151786 -0.00237169 Ry/bohr
 Force on X, run -: 0.00231706 0.00150726 0.00233506 Ry/bohr
 X xx,xy,zz fitted: 0.328578 0.213908 0.332817 Ry/bohr^2
 X xx,xy,zz analytic: 0.328587 0.213908 0.332826 Ry/bohr^2
1 Ry/bohr^2 = 778.447 N/m; M xx fitted = 287.51 N/m
Largest error of Phi (Ry/bohr^2) at 0.02 and 0.01 bohr:
 minimal closed set: 5.946e-05 1.486e-05 ratio 4.000
 X minus run omitted: 5.147e-03 2.582e-03 ratio 1.993
Largest Phi_ij,ab - Phi_ij,ba within a block: 0.006988 Ry/bohr^2
Exchange asymmetry: 3.090e-06 7.726e-07 Ry/bohr^2
Sum over displaced atoms: 2.315e-06 5.787e-07 Ry/bohr^2
Sum over force atoms below 1e-11 Ry/bohr^2: True
Top eigenvalue fitted, analytic: 0.914110 0.914132 Ry/bohr^2
MX tension 0.01 Ry/bohr: residual force on X 0.003013 Ry/bohr
 error with pair 1.486e-05, without 3.016e-01 Ry/bohr^2
M along [111]: rank 2, error 0.169353 Ry/bohr^2
M along chosen d: rank 3, error 1.486e-05 Ry/bohr^2
ALL CHECKS PASSED
```
